# Exponential Mean-Field Tails and Uncoupled Dispersion in MP2: test program

```python
"""
Result under test, for neutral closed-shell atoms at distance R:
 * mean-field and semilocal interactions need overlap and decay exponentially;
 * MP2 gives -C6/R^6 with C6 from UNCOUPLED orbital transitions, whereas the
   electron-hole interaction inside an atom first appears at third order.
Symbols (Hartree atomic units): zeta = exponent of a 1s orbital; s, p = two
orbitals of a model atom; J, K = its Coulomb and exchange integrals; d = s-p
dipole; gap = orbital-energy difference; q = one-electron s-p transfer operator;
v = -2 dA dB/R^3 = axial dipole coupling multiplying qA qB.
Only the axial dipole is kept in the two-level atoms. Their integrals are free
parameters. Atomic s and p orbitals require K <= J/3, but the strong set has
K = J/2, so the C6 errors found with it belong to the model and to no s-p atom.
With d = 1 e bohr the oscillator strengths exceed the sum-rule limit of 2, so the
absolute polarizabilities and C6 values are not atomic magnitudes either.
"""
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize
from scipy.constants import physical_constants
from pyscf.dft import libxc

# ---------- Part 1: overlap-dependent energies of exponential atoms ----------
zeta, charge = 1.5, 2.0
distances = np.array([8.0, 10.0, 12.0])
cx = 0.75 * (3 / np.pi) ** (1 / 3)
amplitude = 2 * zeta**3 / np.pi


def pbe_energy_density(n, gradient):
    zero = np.zeros_like(n)
    rho = np.array([n, gradient, zero, zero])
    return n * np.asarray(libxc.eval_xc('PBE,PBE', rho, spin=0, deriv=1)[0]).ravel()


def overlap_terms(R):
    """Quadrature in prolate spheroidal coordinates; integrands even in eta."""
    a, wa = np.polynomial.legendre.leggauss(120)
    b, wb = np.polynomial.legendre.leggauss(160)
    a, wa, b, wb = (a + 1) / 2, wa / 2, (b + 1) / 2, wb / 2
    xi = 1 + 45 * a**2 / (zeta * R)
    wxi = wa * 90 * a / (zeta * R)
    eta, weta = b**3, wb * 3 * b**2
    X, Y = np.meshgrid(xi, eta, indexing='ij')
    weight = 4 * np.pi * (R / 2)**3 * (X**2 - Y**2) * np.outer(wxi, weta)
    X, Y, weight = X.ravel(), Y.ravel(), weight.ravel()
    ra, rb = R * (X + Y) / 2, R * (X - Y) / 2
    na, nb = amplitude * np.exp(-2*zeta*ra), amplitude * np.exp(-2*zeta*rb)
    cosine = np.clip((ra**2 + rb**2 - R**2) / (2 * ra * rb), -1, 1)
    ab = np.sqrt(na * nb) / 2
    S = np.sum(weight * ab)
    t_ab = 0.5 * zeta**2 * np.sum(weight * ab * cosine)
    kinetic = 4 * S * (S * zeta**2 / 2 - t_ab) / (1 - S**2)

    def potential(r):
        return charge * np.exp(-2*zeta*r) * (zeta + 1/r)
    electro = charge * potential(R) - np.sum(
        weight * (nb * potential(ra) + na * potential(rb)) / 2)
    lda = -cx * np.sum(weight * ((na+nb)**(4/3) - na**(4/3) - nb**(4/3)))
    ga, gb = 2*zeta*na, 2*zeta*nb
    gab = np.sqrt(np.maximum(ga**2 + gb**2 + 2*ga*gb*cosine, 0))
    pbe = np.sum(weight * (pbe_energy_density(na+nb, gab)
                          - pbe_energy_density(na, ga) - pbe_energy_density(nb, gb)))
    return S, kinetic, electro, lda, pbe


def exchange_integral(R):
    """Self-repulsion of the overlap charge, by the Neumann expansion."""
    x = zeta * R
    total = 0.0
    for l in (0, 2):
        def moment(z):
            return 2 * (z*z - 1/3) if l == 0 else -4/15

        def p_l(z):
            return 1.0 if l == 0 else (3*z*z - 1)/2

        def q_l(z):
            value = 0.5 * p_l(z) * np.log1p(2/(z - 1))
            return value if l == 0 else value - 1.5*z

        def inner(t):
            return quad(lambda u: moment(1+u/x)*p_l(1+u/x)*np.exp(-u)/x, 0, t)[0]
        outer = quad(lambda t: moment(1+t/x)*q_l(1+t/x)*np.exp(-t)/x*inner(t),
                     0, 40, limit=100)[0]
        total += (2*l + 1) * 2 * outer
    return 4 * zeta**6 * (R/2)**5 * np.exp(-2*x) * total


terms = np.array([overlap_terms(R) for R in distances])
exchange = np.array([exchange_integral(R) for R in distances])
assert abs(exchange_integral(0.05) / (5*zeta/8) - 1) < 0.01  # united-centre limit
for R, row in zip(distances, terms):
    x = zeta * R
    S = np.exp(-x) * (1 + x + x*x/3)
    kinetic = 4*zeta**2 * S*x*x*np.exp(-x) / (3*(1-S*S))
    electro = 4/R*np.exp(-2*x)*(1 + 5*x/8 - 3*x*x/4 - x**3/6)
    assert np.allclose(row[:3], [S, kinetic, electro], rtol=1e-6, atol=0)


def midplane_profile(u):
    return (np.exp(4*u/3)*np.expm1(4/3*np.log1p(np.exp(-2*u))) - np.exp(-4*u/3))


c_mid = 2 * quad(midplane_profile, 0, 40)[0]
lda_asymptotic = (-cx * amplitude**(4/3) * 3*np.pi*distances*c_mid
                  / (16*zeta**2) * np.exp(-4*zeta*distances/3))
lda_ratio = terms[:, 3] / lda_asymptotic
# The neglected prefactor corrections are of relative order 1/R.
assert abs(lda_ratio[-1] - 1) < 0.1
assert np.all(np.diff(np.abs(lda_ratio - 1)) < 0)
energies = np.column_stack([terms[:, 1:], exchange])
log_e = np.log(np.abs(energies))
rates = -np.diff(log_e, axis=0) / np.diff(distances)[:, None]
powers = -np.diff(log_e, axis=0) / np.diff(np.log(distances))[:, None]
assert np.all(powers[1] > powers[0] + 1)  # a power law would keep this constant
assert np.all(np.abs(rates[1, 2:4] - 4*zeta/3) < 0.3)  # slow prefactors remain
assert np.all(np.abs(rates[1, [0, 1, 3 + 1]] - 2*zeta) < 0.6)

# ---------- Part 2: two-electron atoms with two orbital levels ----------
identity, flip = np.eye(2), np.array([[0., 1.], [1., 0.]])
Q = np.kron(flip, identity) + np.kron(identity, flip)


class Atom:
    def __init__(self, hp, jss, jsp, jpp, k, d=1.0):
        self.hp, self.jss, self.J, self.jpp, self.K, self.d = hp, jss, jsp, jpp, k, d
        self.h = np.diag([0.0, hp])
        g = np.zeros((2, 2, 2, 2))
        g[0, 0, 0, 0], g[1, 1, 1, 1] = jss, jpp
        g[0, 0, 1, 1] = g[1, 1, 0, 0] = jsp
        for index in ((0, 1, 0, 1), (0, 1, 1, 0), (1, 0, 0, 1), (1, 0, 1, 0)):
            g[index] = k
        self.g = g
        self.H = (np.kron(self.h, identity) + np.kron(identity, self.h)
                  + g.transpose(0, 2, 1, 3).reshape(4, 4))
        self.eps = np.diag(self.fock(np.array([1.0, 0.0])))
        self.gap = self.eps[1] - self.eps[0]
        self.plus = self.gap - jsp + 3*k
        self.minus = self.gap - jsp + k
        self.Omega = np.sqrt(self.plus * self.minus)

    def fock(self, c):
        P = np.outer(c, c)
        return (self.h + 2*np.einsum('pqrs,rs->pq', self.g, P)
                - np.einsum('prqs,rs->pq', self.g, P))

    def finite_field_alpha(self, frozen, field=1e-4):
        c = np.array([1.0, 0.0])
        start = c.copy()
        for _ in range(100):
            F = self.fock(start if frozen else c)
            c = np.linalg.eigh(F - field*self.d*flip)[1][:, 0]
        return 4*self.d*c[0]*c[1]/field

    def alpha(self, w, coupled):
        if coupled:
            return 4*self.d**2*self.minus/(self.Omega**2 + w*w)
        return 4*self.d**2*self.gap/(self.gap**2 + w*w)

    def exact_spectrum(self):
        e, U = np.linalg.eigh(self.H)
        m2 = (self.d * (U.T @ Q @ U[:, 0]))**2
        active = m2 > 1e-12
        assert active.sum() == 1
        return (e - e[0])[active][0], m2[active][0]


weak = Atom(1.0, 0.8, 0.6, 0.6, 0.1)
strong = Atom(0.8, 0.6, 0.4, 0.4, 0.2)

for atom in (weak, strong):
    assert np.isclose(atom.finite_field_alpha(True), atom.alpha(0, False), rtol=1e-5)
    assert np.isclose(atom.finite_field_alpha(False), atom.alpha(0, True), rtol=1e-5)
    # Real-time HF after a weak dipole kick tests the dynamic coupled response.
    kick = 1e-4

    def motion(t, c):
        P = np.real(np.outer(c.conj(), c))
        return -1j*((atom.h + np.einsum('pqrs,rs->pq', atom.g, P)) @ c)
    times = np.linspace(0.5, 8, 16)
    start = np.array([np.cos(kick*atom.d), 1j*np.sin(kick*atom.d)])
    c = solve_ivp(motion, (0, 8), start, t_eval=times, rtol=1e-10, atol=1e-13).y
    signal = 4*atom.d*np.real(c[0].conj()*c[1])/kick
    expected = 4*atom.d**2*atom.minus/atom.Omega*np.sin(atom.Omega*times)
    assert np.allclose(signal, expected, atol=2e-5)


def coupling(A, B, R):
    return -2*A.d*B.d/R**3


def pair_hamiltonian(A, B, v):
    return np.kron(A.H, np.eye(4)) + np.kron(np.eye(4), B.H) + v*np.kron(Q, Q)


def moller_plesset(A, B, v):
    """Second and third order from explicit sums over determinants."""
    ea = np.add.outer(A.eps, A.eps).ravel()
    eb = np.add.outer(B.eps, B.eps).ravel()
    e0 = np.add.outer(ea, eb).ravel()
    W = pair_hamiltonian(A, B, v) - np.diag(e0)
    amp = W[1:, 0] / (e0[0] - e0[1:])
    second = W[0, 1:] @ amp
    third = amp @ (W[1:, 1:] - W[0, 0]*np.eye(15)) @ amp
    return second, third


def c6_values(A, B):
    R = 10.0
    v = coupling(A, B, R)
    at_R, apart = moller_plesset(A, B, v), moller_plesset(A, B, 0.0)
    mp2, mp3 = [-(x - y)*R**6 for x, y in zip(at_R, apart)]
    formula = 16*A.d**2*B.d**2/(A.gap + B.gap)
    integrated = [2/np.pi*quad(lambda w: A.alpha(w, flag)*B.alpha(w, flag),
                               0, np.inf)[0] for flag in (False, True)]
    assert np.allclose([mp2, integrated[0]], formula, rtol=1e-7)
    relative = -(A.K/A.gap + B.K/B.gap
                 + (2*A.K-A.J+2*B.K-B.J)/(A.gap+B.gap))
    assert np.isclose(mp3/mp2, relative, rtol=1e-6)

    # First derivative of coupled C6 when the intra-atomic kernel is scaled.
    def scaled_c6(scale):
        def one(atom):
            minus = atom.gap + scale*(atom.K-atom.J)
            plus = atom.gap + scale*(3*atom.K-atom.J)
            return minus, np.sqrt(minus*plus)
        ma, oa = one(A)
        mb, ob = one(B)
        return 16*A.d**2*B.d**2*ma*mb/(oa*ob*(oa+ob))
    h = 1e-4
    assert np.isclose((scaled_c6(h)-scaled_c6(-h))/(2*h), mp3, rtol=1e-5)
    assert np.isclose(scaled_c6(1), integrated[1], rtol=1e-7)
    wa, ma2 = A.exact_spectrum()
    wb, mb2 = B.exact_spectrum()
    exact = 4*ma2*mb2/(wa+wb)
    far = 30.0
    e_far = np.linalg.eigvalsh(pair_hamiltonian(A, B, coupling(A, B, far)))[0]
    e_apart = np.linalg.eigvalsh(A.H)[0] + np.linalg.eigvalsh(B.H)[0]
    assert np.isclose(-(e_far-e_apart)*far**6, exact, rtol=1e-5)
    assert abs(integrated[1]-exact) < abs(mp2-exact)
    return mp2, mp3, integrated[1], exact


pairs = [('weak-weak', weak, weak), ('strong-strong', strong, strong),
         ('weak-strong', weak, strong)]
c6 = {name: c6_values(A, B) for name, A, B in pairs}
assert c6['weak-weak'][0] < c6['weak-weak'][2]
assert c6['strong-strong'][0] > c6['strong-strong'][2]

# Determinants: a grid of real orbital rotations, separately for each spin and atom.
angles = np.linspace(-np.pi/2, np.pi/2, 33)
orbitals = np.column_stack([np.cos(angles), np.sin(angles)])
states = np.einsum('ai,bj->abij', orbitals, orbitals).reshape(-1, 4)


def mean_field_scan(A, B, R):
    ea = np.einsum('ni,ij,nj->n', states, A.H, states)
    eb = np.einsum('ni,ij,nj->n', states, B.H, states)
    q = np.einsum('ni,ij,nj->n', states, Q, states)
    energy = ea[:, None] + eb[None, :] + coupling(A, B, R)*np.outer(q, q)
    return energy.min() - A.jss - B.jss


def relaxed_mean_field(A, B, R):
    H = pair_hamiltonian(A, B, coupling(A, B, R))

    def energy(t):
        o = [np.array([np.cos(x), np.sin(x)]) for x in t]
        state = np.kron(np.kron(o[0], o[1]), np.kron(o[2], o[3]))
        return state @ H @ state - A.jss - B.jss
    return minimize(energy, [0.2, 0.2, 0.2, 0.2], method='BFGS').fun


for _, A, B in pairs:
    assert abs(mean_field_scan(A, B, 10.0)) < 1e-12
    assert abs(relaxed_mean_field(A, B, 10.0)) < 1e-8
alpha_weak = weak.finite_field_alpha(False)
critical = (4*alpha_weak**2)**(1/6)
assert abs(mean_field_scan(weak, weak, 1.02*critical)) < 1e-12
assert abs(relaxed_mean_field(weak, weak, 1.02*critical)) < 1e-8
assert relaxed_mean_field(weak, weak, 0.98*critical) < -1e-3


# Exact correlated fluctuations and the much smaller population response.
def exact_pair(R):
    v = coupling(weak, weak, R)
    e, U = np.linalg.eigh(pair_hamiltonian(weak, weak, v))
    psi = U[:, 0]
    ea, Ua = np.linalg.eigh(weak.H)
    p = np.diag([0., 1.])
    number = np.kron(p, identity) + np.kron(identity, p)
    population = psi @ np.kron(number, np.eye(4)) @ psi
    population -= Ua[:, 0] @ number @ Ua[:, 0]
    qa = psi @ np.kron(Q, np.eye(4)) @ psi
    qq = psi @ np.kron(Q, Q) @ psi
    return e[0]-2*ea[0], qa, qq, population, v


e10, qa10, qq10, pop10, v10 = exact_pair(10.0)
e20, qa20, qq20, pop20, v20 = exact_pair(20.0)
assert abs(qa10) < 1e-10
assert np.isclose(v10*qq10, 2*e10, rtol=1e-3)
assert np.isclose(pop10/pop20, 64, rtol=1e-3)
assert np.isclose(qq10/qq20, 8, rtol=1e-3)

# ---------- Numbers for the text ----------
print(f"Exponential atoms: charge {charge:.0f} e, zeta {zeta:.1f} bohr^-1")
print("Energies below in hartree; S is dimensionless")
for i, R in enumerate(distances):
    print(f"R={R:.0f} bohr: S={terms[i,0]:.4e}, kinetic={terms[i,1]:.4e}")
    print(f"  electrostatic={terms[i,2]:.4e}, exchange integral K_AB={exchange[i]:.4e}")
    print(f"  nonadditive LDA exchange={terms[i,3]:.4e}, PBE xc={terms[i,4]:.4e}")
print(f"Midplane constant c={c_mid:.5f} (dimensionless)")
print("LDA exchange/asymptotic formula at R=8,10,12 bohr:",
      " ".join(f"{x:.4f}" for x in lda_ratio))
print("Decay rates from R=10 to 12 bohr, in bohr^-1:")
for name, value in zip(('kinetic', 'electrostatic', 'LDA exchange', 'PBE xc',
                        'exchange integral'), rates[1]):
    print(f"  {name}: {value:.4f}")
print("Effective powers of 1/R, intervals 8-10 and 10-12 bohr:")
print(f"  LDA exchange {powers[0,2]:.2f}, {powers[1,2]:.2f};"
      f" PBE xc {powers[0,3]:.2f}, {powers[1,3]:.2f}")
print("Two-level atoms: energies in hartree, d in e bohr, alpha in bohr^3")
for name, atom in (('weak', weak), ('strong', strong)):
    w, m2 = atom.exact_spectrum()
    print(f"{name}: h_p-h_s={atom.hp:.2f}, J_ss={atom.jss:.2f}, J_sp={atom.J:.2f}")
    print(f"  J_pp={atom.jpp:.2f}, K={atom.K:.2f}, d={atom.d:.2f}, gap={atom.gap:.4f}")
    print(f"  a_plus={atom.plus:.4f}, a_minus={atom.minus:.4f}, Omega={atom.Omega:.5f}")
    print(f"  alpha uncoupled={atom.alpha(0,False):.5f}, coupled={atom.alpha(0,True):.5f}")
    print(f"  exact excitation={w:.5f} hartree, m^2={m2:.5f} e^2 bohr^2")
print("Axial C6 in hartree bohr^6 (MP3 term is the third-order increment):")
for name, (mp2, mp3, coupled, exact) in c6.items():
    print(f"{name}: MP2={mp2:.5f}, MP3 term={mp3:.5f}")
    print(f"  coupled HF={coupled:.5f}, exact={exact:.5f}")
    print(f"  MP2 error={100*(mp2/exact-1):.2f}%, coupled error={100*(coupled/exact-1):.2f}%")
print(f"Weak-weak mean-field stability distance={critical:.5f} bohr")
print(f"Weak-weak at R=10 bohr: v={v10:.5e} hartree")
print(f"  mean-field scan energy={mean_field_scan(weak, weak, 10.0):.2e} hartree")
mev = 1000*physical_constants['Hartree energy in eV'][0]
print(f"  exact interaction={e10:.6e} hartree = {e10*mev:.5f} meV")
print(f"  <q_A q_B>={qq10:.5e}, v<q_A q_B>/E_int={v10*qq10/e10:.6f} (dimensionless)")
print(f"  p-population change on A={pop10:.5e} electrons")
print(f"Ratios R=10/R=20: correlation={qq10/qq20:.4f}, population={pop10/pop20:.4f}")
print("verified")
```

Printed output:

```
Exponential atoms: charge 2 e, zeta 1.5 bohr^-1
Energies below in hartree; S is dimensionless
R=8 bohr: S=3.7480e-04, kinetic=9.9482e-07
  electrostatic=-7.3143e-09, exchange integral K_AB=5.3225e-08
  nonadditive LDA exchange=-1.3940e-06, PBE xc=-2.2773e-06
R=10 bohr: S=2.7837e-05, kinetic=5.7479e-09
  electrostatic=-2.6983e-11, exchange integral K_AB=2.5597e-10
  nonadditive LDA exchange=-3.1552e-08, PBE xc=-5.5832e-08
R=12 bohr: S=1.9342e-06, kinetic=2.8633e-11
  electrostatic=-9.2994e-14, exchange integral K_AB=1.0993e-12
  nonadditive LDA exchange=-6.8715e-10, PBE xc=-1.2354e-09
Midplane constant c=2.64996 (dimensionless)
LDA exchange/asymptotic formula at R=8,10,12 bohr: 1.0900 1.0776 1.0678
Decay rates from R=10 to 12 bohr, in bohr^-1:
  kinetic: 2.6510
  electrostatic: 2.8352
  LDA exchange: 1.9134
  PBE xc: 1.9055
  exchange integral: 2.7252
Effective powers of 1/R, intervals 8-10 and 10-12 bohr:
  LDA exchange 16.98, 20.99; PBE xc 16.62, 20.90
Two-level atoms: energies in hartree, d in e bohr, alpha in bohr^3
weak: h_p-h_s=1.00, J_ss=0.80, J_sp=0.60
  J_pp=0.60, K=0.10, d=1.00, gap=1.3000
  a_plus=1.0000, a_minus=0.8000, Omega=0.89443
  alpha uncoupled=3.07692, coupled=4.00000
  exact excitation=0.90554 hartree, m^2=1.77914 e^2 bohr^2
strong: h_p-h_s=0.80, J_ss=0.60, J_sp=0.40
  J_pp=0.40, K=0.20, d=1.00, gap=0.8000
  a_plus=1.0000, a_minus=0.6000, Omega=0.77460
  alpha uncoupled=5.00000, coupled=4.00000
  exact excitation=0.82801 hartree, m^2=1.45056 e^2 bohr^2
Axial C6 in hartree bohr^6 (MP3 term is the third-order increment):
weak-weak: MP2=6.15385, MP3 term=0.94675
  coupled HF=7.15542, exact=6.99104
  MP2 error=-11.98%, coupled error=2.35%
strong-strong: MP2=10.00000, MP3 term=-5.00000
  coupled HF=6.19677, exact=5.08234
  MP2 error=96.76%, coupled error=21.93%
weak-strong: MP2=7.61905, MP3 term=-1.03960
  coupled HF=6.64168, exact=5.95481
  MP2 error=27.95%, coupled error=11.53%
Weak-weak mean-field stability distance=2.00000 bohr
Weak-weak at R=10 bohr: v=-2.00000e-03 hartree
  mean-field scan energy=0.00e+00 hartree
  exact interaction=-6.991102e-06 hartree = -0.19024 meV
  <q_A q_B>=6.99116e-03, v<q_A q_B>/E_int=2.000018 (dimensionless)
  p-population change on A=2.88410e-06 electrons
Ratios R=10/R=20: correlation=8.0001, population=64.0021
verified
```
